\section*{Thomas-Fermi Screening in a Metal Gate and Its Naive Thickness Penalty}

\section*{Question}

A metal gate with $5\times10^{22}$ conduction electrons per cubic centimetre sits on a high-permittivity oxide. Over what length does the metal screen the field that reaches it? If the screening charge is taken to lie behind a sharp metal-oxide plane, how much does it add to the equivalent SiO$_2$ thickness of the stack? How do the two lengths scale, do they alter the effective work function, and how far can the estimate be trusted?

\section*{Answer}

\subsection*{The electron gas and its density of states}

Take the conduction electrons as a degenerate free-electron gas with the bare mass $m$, on a uniform positive background of permittivity $\varepsilon_0$. With two spin states per wave vector, the states inside the Fermi sphere hold the density
\begin{equation}
n=2\,\frac{1}{(2\pi)^3}\,\frac{4\pi k_F^3}{3}=\frac{k_F^3}{3\pi^2},
\qquad k_F=(3\pi^2n)^{1/3},\qquad E_F=\frac{\hbar^2k_F^2}{2m}.
\end{equation}
Since $n\propto E_F^{3/2}$, differentiation gives the density of states at the Fermi energy,
\begin{equation}
g=\frac{dn}{dE_F}=\frac{3n}{2E_F}=\frac{mk_F}{\pi^2\hbar^2}.
\label{g}
\end{equation}
The last form follows on inserting $n$ and $E_F$ in terms of $k_F$.

For the given density, $n=50$ nm$^{-3}$, so $k_F=11.40$ nm$^{-1}$ and $E_F=4.95$ eV. Then $g=1.5\times50/4.949=15.2$ eV$^{-1}$ nm$^{-3}$.

\subsection*{The screening length}

Let the metal fill $x>0$ and the oxide $x<0$. The potential $\phi(x)$ is measured from its value deep in the metal. In equilibrium the electrochemical potential is uniform. If the electrons respond locally, their kinetic Fermi energy at $x$ is $E_F+e\phi(x)$, because an electron has potential energy $-e\phi$. Hence
\begin{equation}
n(x)=n\left(1+\frac{e\phi}{E_F}\right)^{3/2}
\simeq n+g\,e\phi .
\label{local}
\end{equation}
The charge density is $\rho=-e[n(x)-n]$, and Poisson's equation $\phi''=-\rho/\varepsilon_0$ becomes
\begin{equation}
\phi''=\frac{e^2g}{\varepsilon_0}\phi=\frac{\phi}{\lambda^2},
\qquad
\lambda=\sqrt{\frac{\varepsilon_0}{e^2g}}
=\sqrt{\frac{2\varepsilon_0E_F}{3ne^2}} .
\label{lambda}
\end{equation}
The solution that vanishes deep in the metal is $\phi=\phi_s e^{-x/\lambda}$. Inserting the constants and the density gives
\begin{equation}
\lambda=0.060\ \text{nm}.
\end{equation}
A Fermi-Dirac integral at 300 K, differentiated numerically, gives the same length to the digits quoted. Thermal smearing is therefore negligible here.

\subsection*{From a length to an equivalent thickness}

Let $D$ be the electric displacement in the oxide, positive when it points into the metal. With no sheet charge at the interface it is continuous. The field just inside the metal is $-\phi'(0)=\phi_s/\lambda$, so
\begin{equation}
\varepsilon_0\frac{\phi_s}{\lambda}=D,
\qquad \phi_s=\frac{D\lambda}{\varepsilon_0}.
\label{drop}
\end{equation}
The metal thus acts as a series capacitance $\varepsilon_0/\lambda$ per area, here 14.7 $\mu$F/cm$^2$. Its charge per area is
\begin{equation}
\int_0^\infty\rho\,dx=-e^2g\phi_s\int_0^\infty e^{-x/\lambda}dx
=-e^2g\phi_s\lambda=-\frac{\varepsilon_0\phi_s}{\lambda}=-D,
\end{equation}
as Gauss's law requires. The mean depth of this charge is $\int_0^\infty xe^{-x/\lambda}dx\big/\int_0^\infty e^{-x/\lambda}dx=\lambda^2/\lambda=\lambda$.

To isolate the metal's contribution, let the other electrode be an ideal plate behind an oxide of thickness $t$ and relative permittivity $\kappa$. A semiconductor there would add its own series term. The voltage is the sum of the drops in oxide and metal,
\begin{equation}
V=\frac{Dt}{\kappa\varepsilon_0}+\frac{D\lambda}{\varepsilon_0}.
\end{equation}
The equivalent oxide thickness, EOT, is the thickness of SiO$_2$, with conventional relative permittivity 3.9, that would hold the same charge at the same voltage:
\begin{equation}
\mathrm{EOT}=\frac{3.9\,\varepsilon_0V}{D}
=\frac{3.9\,t}{\kappa}+3.9\,\lambda .
\label{eot}
\end{equation}
The naive penalty is therefore
\begin{equation}
\Delta\mathrm{EOT}=3.9\,\lambda=3.9\times0.0604\ \text{nm}\simeq0.24\ \text{nm}.
\end{equation}
The factor 3.9 appears because the screening layer is counted as a layer of unit relative permittivity. The oxide permittivity does not appear.

For an oxide with $t=3$ nm and $\kappa=20$, the first term is $3.9\times3/20=0.585$ nm. The total is about 0.82 nm, and the capacitance falls by $1-0.585/0.820=29$ per cent relative to a perfectly screening metal. A discretized Poisson equation for the whole stack gives a penalty of 0.2353 nm both for this oxide and for 1 nm of SiO$_2$. This agrees with equation (\ref{eot}) to about 0.1 per cent.

\subsection*{How it scales}

Using $n=k_F^3/(3\pi^2)$ in equation (\ref{lambda}) gives
\begin{equation}
\lambda^2=\frac{2\varepsilon_0}{3e^2}\,
\frac{\hbar^2k_F^2}{2m}\,\frac{3\pi^2}{k_F^3}
=\frac{\pi^2\varepsilon_0\hbar^2}{me^2k_F}
=\frac{\pi a_0}{4k_F},
\label{bohr}
\end{equation}
where $a_0=4\pi\varepsilon_0\hbar^2/(me^2)$ is the Bohr radius. Since $k_F\propto n^{1/3}$, both $\lambda$ and the penalty vary as $n^{-1/6}$. A density five times lower raises $\lambda$ by $5^{1/6}=1.31$, to 0.079 nm. Doubling the density to $10^{23}$ cm$^{-3}$ lowers it to 0.054 nm. Within this model, a tenfold range of density changes the penalty by less than a factor of 1.5.

The relative importance of the penalty depends much more strongly on the oxide. From equation (\ref{eot}), the fractional capacitance loss is
\begin{equation}
\frac{3.9\lambda}{3.9t/\kappa+3.9\lambda}
=\frac{1}{1+t/(\kappa\lambda)} .
\end{equation}
For $t\gg\kappa\lambda$ the loss tends to $\kappa\lambda/t$ and is small. At $t=\kappa\lambda$ it is one half; for $\kappa=20$ this thickness is $20\times0.0604=1.2$ nm. A large permittivity makes the oxide electrically thin, and so exposes a series layer that was there all along.

A polarizable background in the metal, of relative permittivity $\varepsilon_b$, changes the estimate. Poisson's equation then gives a decay length $\lambda_b=\sqrt{\varepsilon_b}\,\lambda$, while the surface field is $D/(\varepsilon_b\varepsilon_0)$. The drop is $D\lambda_b/(\varepsilon_b\varepsilon_0)=D\lambda/(\sqrt{\varepsilon_b}\,\varepsilon_0)$. The field reaches deeper, but the penalty falls by $\sqrt{\varepsilon_b}$.

\subsection*{Is the response linear?}

Set $u=e\phi/E_F$ and $s=x/\lambda$. Keeping the full power in equation (\ref{local}), and using $\lambda^2e^2n/(\varepsilon_0E_F)=2/3$, gives
\begin{equation}
\frac{d^2u}{ds^2}=\frac23\left[(1+u)^{3/2}-1\right].
\end{equation}
Multiply by $du/ds$ and integrate from the bulk, where $u$ and $du/ds$ vanish:
\begin{align}
\frac12\left(\frac{du}{ds}\right)^2
&=\frac23\left\{\frac25\left[(1+u)^{5/2}-1\right]-u\right\}\notag\\
&=\frac{u^2}{2}+\frac{u^3}{12}+O(u^4).
\end{align}
Here $(1+u)^{5/2}=1+\frac52u+\frac{15}{8}u^2+\frac{5}{16}u^3+\cdots$ was used. Taking the decaying root, $-du/ds=u(1+u/12+\cdots)$. Let $G=eD\lambda/(\varepsilon_0E_F)$ be the value of $-du/ds$ at the surface. Inverting to second order gives
\begin{equation}
u_s=G\left(1-\frac{G}{12}+\cdots\right).
\end{equation}

Take a displacement equal to that of a 0.5 V/nm field in SiO$_2$. The field just inside the metal is $3.9\times0.5=1.95$ V/nm, and the linear drop is $1.95\times0.0604=0.118$ V. Thus $G=0.118/4.95=0.024$, and the correction is about 0.2 per cent. The numerical nonlinear solutions give magnitudes of 0.1175 V for accumulated electrons and 0.1180 V for depleted electrons. Accumulation raises the local density and so improves the screening. For charge confined behind the plane, nonlinearity is not what makes the estimate doubtful. It is larger when electrons can spill out, as noted below.

\subsection*{What happens to the effective work function?}

The drop in equation (\ref{drop}) is proportional to $D$. In this model it changes the slope of voltage against charge, and it vanishes when no field reaches the gate. It is not a constant shift of the work function, even though it amounts to 0.118 V at the field above.

Fixed charge requires some care. Suppose a sheet $Q_f$ per area lies at the semiconductor-oxide interface. At flat band there is no field in the semiconductor, so the gate carries $-Q_f$. The gate potential is then lowered by the oxide drop and the metal drop together:
\begin{equation}
V_{\rm fb}=V_0-Q_f\left(\frac{t}{\kappa\varepsilon_0}+\frac{\lambda}{\varepsilon_0}\right)
=V_0-\frac{Q_f\,\mathrm{EOT}}{3.9\,\varepsilon_0},
\end{equation}
where $V_0$ is the flat-band voltage without fixed charge. A plot of $V_{\rm fb}$ against the full EOT extrapolates to $V_0$. If the oxide term $3.9t/\kappa$ alone is put on the axis, the intercept is displaced by $-Q_f\lambda/\varepsilon_0$, which could be misread as a work-function shift. For $10^{12}$ elementary charges per cm$^2$ the displacement is only about 11 mV. The model contains no interface dipole, so it says nothing about the field-independent shifts that bonding at a real metal-oxide interface can produce.

\subsection*{Is the response local?}

The Fermi wavelength is $2\pi/k_F=0.55$ nm, about nine times $\lambda$. Electrons cannot respond point by point to a potential that varies so quickly. To measure the effect in the bulk for independent electrons, apply a weak static potential energy of wave number $q$. First-order perturbation theory gives the density response, where $f_{\mathbf k}$ is the occupation, $\epsilon_{\mathbf k}=\hbar^2k^2/(2m)$, and integrals are principal values:
\begin{align}
\chi(q)&=2\int\frac{d^3k}{(2\pi)^3}\,
\frac{f_{\mathbf k}-f_{\mathbf k+\mathbf q}}
{\epsilon_{\mathbf k}-\epsilon_{\mathbf k+\mathbf q}}
=-4\int\frac{d^3k}{(2\pi)^3}\,
\frac{f_{\mathbf k}}{\epsilon_{\mathbf k+\mathbf q}-\epsilon_{\mathbf k}}\notag\\
&=-\frac{m}{\pi^2\hbar^2q}\int_0^{k_F}k
\ln\left|\frac{2k+q}{2k-q}\right|dk .
\end{align}
The second form follows by relabelling $\mathbf k+\mathbf q\to-\mathbf k$ in the second term. The third uses $\epsilon_{\mathbf k+\mathbf q}-\epsilon_{\mathbf k}=\hbar^2(q^2+2kq\cos\theta)/(2m)$ and the integral over $\cos\theta$. Put $k=k_Fy$ and $q=2k_Fx$, where $x$ is now a dimensionless wave number. With equation (\ref{g}), $\chi=-gF(x)$, where
\begin{equation}
F(x)=\frac1{2x}\int_0^1y\ln\left|\frac{y+x}{y-x}\right|dy
=\frac12+\frac{1-x^2}{4x}\ln\left|\frac{1+x}{1-x}\right|.
\end{equation}
The integral is done by parts with $(y^2-x^2)/2$ as the antiderivative of $y$. The boundary term is $\frac12(1-x^2)\ln|(1+x)/(1-x)|$, and the remaining integral is $x$.

Local screening means $F=1$. At $q=1/\lambda$, $x=1/(2k_F\lambda)=0.73$ and $F=0.80$: independent electrons respond 20 per cent more weakly than the local value. A sharply bounded charge layer also contains larger wave numbers, and at $x=1$ the factor has dropped to one half. Equation (\ref{bohr}) gives $k_F\lambda=\sqrt{\pi a_0k_F/4}\propto n^{1/6}$, here 0.69, so raising the density improves locality only slowly.

Exchange, left out of both $F$ and $\lambda$, acts the other way. In the local approximation its potential energy is $v_x=-e^2k_F/(4\pi^2\varepsilon_0)$, so $dv_x/dn=v_x/(3n)$. A density change $\delta n$ adds $(dv_x/dn)\,\delta n$ to the perturbing potential energy $U$. Solving $\delta n=-gF[U+(dv_x/dn)\,\delta n]$ gives
\begin{equation}
\delta n=-\frac{gF}{1-bF}\,U,
\qquad b=-g\,\frac{dv_x}{dn}=\frac{1}{\pi k_Fa_0}=0.53 .
\end{equation}
At $q=1/\lambda$ the factor $F=0.80$ is replaced by $0.80/(1-0.53\times0.80)\simeq1.4$. The response is then stronger than the local free-electron value, so nonlocality alone does not give even the sign of the error in the bulk.

\subsection*{Is the plane sharp?}

Real electrons spill past the edge of the positive charge. To see what this does to the penalty, let the field-induced charge have any profile $\rho(x)$, total $-D$ per area, and centroid at depth $d$ behind the edge $x=0$. Start at $x=-a$, outside all induced charge, and let the region up to the edge have permittivity $\varepsilon_0$. With $E$ the induced change of field, integration by parts gives
\begin{equation}
\int_{-a}^{\infty}E\,dx
=aE(-a)-\int_{-a}^{\infty}x\,\frac{\rho}{\varepsilon_0}\,dx
=\frac{D}{\varepsilon_0}(a+d).
\end{equation}
The term $Da/\varepsilon_0$ belongs to the empty gap. The metal's share is $Dd/\varepsilon_0$, so the penalty is $3.9\,d=-3.9\,z_0$, where $z_0=-d$ is the image-plane position, positive outside the edge. The sharp Thomas-Fermi metal has $z_0=-\lambda$.

A jellium slab of the same density provides a test. Its electrons obey the Kohn-Sham equations with local exchange and Wigner correlation. A uniform external field ${\cal E}$ normal to the slab, of width $L$, induces charges $\pm\varepsilon_0{\cal E}$ per area at planes separated by $L+2z_0$. The dipole per area is $p=\varepsilon_0{\cal E}(L+2z_0)$, hence
\begin{equation}
z_0=\frac{p}{2\varepsilon_0{\cal E}}-\frac L2 .
\end{equation}

With free spill-out into vacuum, slabs 1.27 and 1.59 nm wide both give $z_0\simeq+0.07$ nm. The penalty measured from the jellium edge is then about $-0.28$ nm: it has changed sign. Quantum-size oscillations with the slab width move this value between about $-0.26$ and $-0.28$ nm. Linear response and a calculation in a small finite field give the same dipole. The dipole averages the two faces, so their second-order shifts cancel in it: at 1.95 V/nm the image plane of a single face moves by about 9 per cent, outward where electrons accumulate and inward where they are depleted. When a hard wall is placed half a grid step, 0.004 nm, outside the edge, the same equations give $z_0=-0.095$ nm and a penalty of $+0.37$ nm; with the wall exactly at the edge the values are $-0.098$ nm and $+0.38$ nm. In this model, therefore, it is freedom to spill out that puts the image plane outside the edge.

The confined charge lies deeper than $\lambda$. A plausible reason is that the wave functions vanish at the wall, where the Thomas-Fermi charge is largest; exchange and correlation are not the cause, since without them the charge lies deeper still, at about 0.11 nm.

These two values are not bounds for a real gate, and $-0.28$ nm is not a corrected penalty. The slab has no ions, $d$ electrons, interface bonds or oxide. An oxide changes both the spill-out and the permittivity of the region it occupies. The penalty also depends on where the metal-oxide plane is drawn: the total EOT of a given stack is fixed, so a larger $t$ leaves a smaller share for the metal.

The estimate of 0.24 nm thus follows from its assumptions, and it shows how sensitive the EOT is to the position of the charge. Where the local permittivity is near $\varepsilon_0$, a shift of 0.1 nm changes the EOT by 0.39 nm; inside an oxide with $\kappa=20$ it would change it by only 0.02 nm. It does not establish the size, or even the sign, of the metal's contribution in a particular stack. That requires the induced charge at the actual interface. The numerical output below gives the values to more digits.

\section*{Numbers as computed}
\begin{verbatim}
metal electron density: 5.0e+22 cm^-3
Fermi wave number: 11.397 nm^-1
Fermi energy: 4.949 eV
density of states 3n/(2E_F): 15.155 eV^-1 nm^-3
Thomas-Fermi length: 0.0604 nm
same from thermal integral at 300 K: 0.0604 nm
naive EOT penalty 3.9*lambda: 0.2355 nm
Thomas-Fermi length at 1e+22 cm^-3: 0.0790 nm
Thomas-Fermi length at 1e+23 cm^-3: 0.0538 nm
metal series capacitance eps0/lambda: 14.66 uF/cm^2
oxide relative permittivity: 20.0
oxide thickness: 3.0 nm
oxide EOT alone: 0.5850 nm
stack EOT from Poisson solution: 0.8203 nm
penalty from Poisson, high-k oxide: 0.2353 nm
penalty from Poisson, 1 nm SiO2: 0.2353 nm
capacitance loss from naive penalty: 28.7 percent
SiO2-equivalent field: 0.50 V/nm
field just inside metal plane: 1.950 V/nm
linear potential drop in metal: 0.11776 V
nonlinear drop, electrons accumulated: 0.11752 V
nonlinear drop, electrons depleted: -0.11799 V
Fermi wavelength: 0.551 nm
k_F*lambda: 0.688
x = 1/(2 k_F lambda): 0.726
Lindhard factor at 1/lambda: 0.799
same from Fermi-sphere integral: 0.799
jellium slab width A: 1.270 nm
jellium slab width B: 1.588 nm
image plane z0, free spill-out, slab A: 0.0714 nm
image plane z0, free spill-out, slab B: 0.0698 nm
slab A free spill-out, finite field: 0.0714 nm
image plane z0, hard wall, slab A: -0.0946 nm
image plane z0, hard wall, slab B: -0.0949 nm
mean z0, free spill-out: 0.071 nm
mean z0, hard wall: -0.095 nm
-3.9*z0, free spill-out: -0.28 nm
-3.9*z0, hard wall: 0.37 nm
\end{verbatim}
